**Trapping factor in chemical diffusion from conservative ensembles**

When an oxide takes up oxygen, oxygen vacancies and electronic carriers move together. If immobile centres bind part of the carriers, the free carriers are no longer conserved one by one, because trapping and release create and destroy them locally. The sum of free and bound carriers has no such source. A sum of this kind is called a conservative ensemble, and written in terms of it the diffusion problem keeps its usual form, with one additional factor χ.

**Premises and notation**

1. Transport is isothermal and one-dimensional. Concentrations c are in moles per volume, fluxes J are relative to the cation lattice, and φ is the electric potential.
2. The mobile species are doubly charged oxygen vacancies V•• and one kind of free electronic carrier q. The carrier has charge number s, with s = +1 for holes h• and s = −1 for electrons e′. No other mobile carrier contributes.
3. Mobile species are dilute: μ_i = μ_i° + RT ln c_i. Each is driven by the gradient of its own electrochemical potential, without cross coefficients.
4. Traps A are immobile and have a uniform total density m. Each binds at most one carrier, A + q ⇌ Aq. A bound carrier does not move. Vacancies are not trapped.
5. Trapping is fast, so the reaction is at local equilibrium with the constant K = c_b/(c_A c_q), where c_b is the concentration of occupied traps Aq and c_A that of empty ones.
6. The solid is locally electroneutral, all other dopants are fixed and uniform, and no net current enters through the surface.

For holes the reaction is A + h ⇌ A⁺, where the superscript marks the charge gained by the trap. For electrons it is A + e ⇌ A⁻.

**The two ensembles**

Let r be the net trapping rate per volume. The balances are

∂c_V/∂t = −∂J_V/∂x,
∂c_q/∂t = −∂J_q/∂x − r,
∂c_b/∂t = r.

Adding the last two removes r:

∂N/∂t = −∂J_q/∂x, with N = c_q + c_b.  (1)

N is the conservative ensemble of the electronic carriers. The vacancies form an ensemble by themselves, since trapping does not touch them.

An occupied trap carries the charge number s more than an empty one. Electroneutrality therefore reads

2c_V + sN + Q = 0,  (2)

where Q collects the charge of the fixed dopants and of the traps counted as empty. Q is uniform and constant in time, so

∂N/∂x = −2s ∂c_V/∂x,  (3)

where 1/s = s has been used.

**Flux of vacancies at zero current**

Let σ_ion and σ_eon be the conductivities due to vacancies and free carriers, and σ = σ_ion + σ_eon. With the electrochemical potentials μ_V + 2Fφ and μ_q + sFφ, the partial current densities are

i_ion = −σ_ion [(1/2F) ∂μ_V/∂x + ∂φ/∂x],
i_eon = −σ_eon [(s/F) ∂μ_q/∂x + ∂φ/∂x].

The time derivative of (2), combined with the balances, gives ∂(i_ion + i_eon)/∂x = 0. The total current is thus independent of position, and since none enters through the surface, it vanishes. Setting i_ion + i_eon = 0 yields

∂φ/∂x = −(1/σ) [(σ_ion/2F) ∂μ_V/∂x + (sσ_eon/F) ∂μ_q/∂x].

Inserting this into i_ion and dividing by the charge 2F per mole of vacancies gives

J_V = (1/4F²)(σ_ion σ_eon/σ) ∂(2sμ_q − μ_V)/∂x.  (4)

The combination in (4) is the chemical potential of oxygen up to a constant. For holes, incorporation is O + V•• ⇌ O× + 2h•, so μ_O = μ(O×) + 2μ_h − μ_V. For electrons it is O + V•• + 2e′ ⇌ O×, so μ_O = μ(O×) − 2μ_e − μ_V. In the dilute limit μ(O×) is constant. Because filling a vacancy adds an oxygen, J_O = −J_V, and (4) states that oxygen flows down the gradient of μ_O.

**The trapping factor**

From m = c_A + c_b and the equilibrium condition, c_b = K c_q (m − c_b), hence

c_b = mKc_q/(1 + Kc_q).  (5)

Differentiation at constant m and K gives

dc_b/dc_q = mK/(1 + Kc_q)².

The trapping factor is the share of a change of the ensemble that appears as free carriers:

χ = dc_q/dN = 1/(1 + dc_b/dc_q) = 1/[1 + Km/(1 + Kc_q)²].  (6)

Since Km is positive, χ lies between 0 and 1. For c_q → 0 it tends to 1/(1 + Km); for Kc_q → ∞ at fixed Km the traps are saturated and χ tends to 1.

A second form uses the occupied fraction of the traps, θ = c_b/m = Kc_q/(1 + Kc_q). Then 1/(1 + Kc_q) = 1 − θ and K/(1 + Kc_q) = θ/c_q, so that

χ/c_q = 1/[c_q + mθ(1 − θ)].  (7)

**The chemical diffusion coefficient**

By (3) and (6), the gradient of free carriers is

∂c_q/∂x = χ ∂N/∂x = −2sχ ∂c_V/∂x.

With premise 3 and s² = 1,

∂(2sμ_q − μ_V)/∂x = RT [(2s/c_q) ∂c_q/∂x − (1/c_V) ∂c_V/∂x]
= −RT (1/c_V + 4χ/c_q) ∂c_V/∂x.

Insertion into (4) gives J_V = −D_chem ∂c_V/∂x with

**D_chem = (RT/4F²)(σ_ion σ_eon/σ)(1/c_V + 4χ/c_q).**  (8)

For holes, c_q = c_h and χ = dc_h/d(c_h + c_A⁺). For electrons, c_q = c_e and χ = dc_e/d(c_e + c_A⁻). The sign s has dropped out. In the factor 4, one 2 comes from the two carriers in μ_O and the other from the two carriers that electroneutrality demands per vacancy.

The electronic ensemble obeys the same law. Zero current means J_q = −2sJ_V, and with (3) this becomes J_q = −D_chem ∂N/∂x. One coefficient thus governs both ensembles.

Diffusivities D_V and D_q of the mobile species are defined by the Nernst–Einstein relations σ_ion = 4F²D_V c_V/RT and σ_eon = F²D_q c_q/RT. With the transference numbers t_ion = σ_ion/σ and t_eon = σ_eon/σ, equation (8) becomes

D_chem = t_eon D_V + t_ion χ D_q.  (9)

Trapping thus multiplies the contribution of the free-carrier diffusivity by χ, at given transference numbers.

**What "fast" means**

The condition for local equilibrium follows from a finite trapping rate, r = k_t(c_A c_q − c_b/K), where k_t is the rate constant. Consider small deviations δq and δb of c_q and c_b from a uniform equilibrium state, varying as sin(κx) exp(−Λt). The linearised trap balance is

−Λ δb = k_t[(m − c_b) δq − (c_q + 1/K) δb].

Define the trap relaxation rate ν = k_t(c_q + 1/K) and β = mK/(1 + Kc_q)². By (5), (m − c_b)/(c_q + 1/K) = β, so

δb/δq = β/(1 − Λ/ν).  (10)

Equation (4) and electroneutrality hold without trapping equilibrium. Used in (1), they give

Λ = κ²(RT/4F²)(σ_ion σ_eon/σ) [1/c_V + (4/c_q)/(1 + δb/δq)].  (11)

For Λ ≪ ν, (10) gives δb/δq = β, the last factor in (11) becomes χ, and Λ = κ²D_chem with D_chem from (8). Fast trapping therefore means that the traps relax much faster than the diffusion profile decays.

In the opposite case, k_t = 0, the bound carriers stay at their uniform concentration. The decaying mode then has δb = 0, and (11) gives a coefficient D_frozen equal to (8) with χ = 1. The two coefficients belong to the same local concentrations and conductivities and differ in the kinetics of the traps.

**Illustration: CeO₂ with little Pr**

Let the free carriers be electrons on Ce sites and let Pr on Ce sites be the traps:

Pr× + e′ ⇌ Pr′.

Here Pr× is Pr⁴⁺, neutral relative to the lattice, and Pr′ is Pr³⁺. No other dopant is present, so (2) becomes 2c_V = c_e + c_b. The conditions are T = 1000 K, a fraction x = 0.001 of the cation sites occupied by Pr, and an occupied trap fraction θ = 0.5.

The fluorite cell contains four cations. With the compiled lattice constant a = 5.411 Å (listed by Stimac 2024), taken as the model's value at T, the trap density is

m = 4x/(N_A a³), or 2.52 × 10¹⁹ cm⁻³ as a number density.

An electron is assumed to gain the energy E_b = 1.2 eV on moving from Ce to Pr, and equal statistical weights are assumed for the two kinds of site. Boltzmann statistics for dilute free electrons then give

c_b/c_A = (c_e/c_Ce) exp(E_b/k_B T), hence K = exp(E_b/k_B T)/c_Ce,

with c_Ce = 4(1 − x)/(N_A a³). The product entering χ is Km = 1120.

The free-electron concentration follows from θ as c_e = θ/[K(1 − θ)], and the vacancy concentration from electroneutrality as c_V = (c_e + θm)/2. As number densities:

- free electrons: 2.26 × 10¹⁶ cm⁻³
- electrons bound to Pr: 1.26 × 10¹⁹ cm⁻³
- oxygen vacancies: 6.32 × 10¹⁸ cm⁻³

Free electrons occupy a fraction 8.96 × 10⁻⁷ of the Ce sites, consistent with the dilute form of K. Equation (6) gives

χ = 0.00357.

The diffusivities of the model are assumed to be D_V = 10⁻⁷ cm²/s for vacancies and D_e = 4 × 10⁻⁴ cm²/s for free electrons. The Nernst–Einstein relations give

σ_ion = 4.70 × 10⁻⁶ S/cm, σ_eon = 1.68 × 10⁻⁵ S/cm, t_ion = 0.219.

Equation (8) then yields

**D_chem = 3.90 × 10⁻⁷ cm²/s.**

With frozen traps, the same state would give D_frozen = 8.75 × 10⁻⁵ cm²/s, larger by a factor of 224. This factor is smaller than 1/χ = 280, because the vacancy term 1/c_V is not reduced by trapping.

The result can also be read as D_chem = t_eon D_V w, with w = 1 + 4χc_V/c_e. By (7), and with c_V = (c_e + θm)/2, letting c_e → 0 at fixed θ and m gives

w → 1 + 2/(1 − θ) = (3 − θ)/(1 − θ).

The model has w = 4.99, and the limit is 5.00. In this limit w no longer depends on the binding energy: nearly all electrons of the ensemble sit on Pr, and the occupation of the traps sets the thermodynamic part of the chemical diffusion coefficient.